# Equilibrium Misfit Dislocations in a Linearly Graded Epitaxial Film

A film grows on a thick substrate, and its misfit, the magnitude of the strain needed to match the substrate, rises linearly with height as $gz$. Dislocations can remove strain, but each costs a line energy $\lambda$ per unit length. Let $B$ be the elastic modulus for equal strain in two in-plane directions, and $b_e$ the part of the Burgers vector that relieves misfit. Scaling fixes how far below the surface the dislocations stop. In linear elasticity strain can be given its own unit: if all strains and the ratio $\lambda/b_e$ are multiplied by $c$, every term of the energy is multiplied by $c^2$ and the arrangement keeps its shape. In this counting $\lambda/(Bb_e)$ has the unit strain times length, and $g$ has the unit strain per length. The one length they form is

$$
w=C\sqrt{\frac{\lambda}{Bb_e g}},
$$

with $C$ a number, provided that the film thickness $h$ drops out. A second argument concerns the interior. If $\lambda$ does not depend on depth, a line gains or loses no self-energy when it moves vertically. It can then rest there only if the mean stress on it vanishes. A region filled with dislocations must therefore be free of mean strain, and their density must cancel the misfit gradient. The derivation below gives $C=\sqrt2$, shows that $h$ drops out, and finds what changes when $\lambda$ depends on depth.

Let $z$ run from the substrate ($z=0$) to the surface ($z=h$). Two orthogonal arrays of straight lines lie parallel to the surface. Each has density $\rho(z)\ge0$, counted as lines per unit area of a vertical cross-section. The solid is elastically isotropic, and strains are written as magnitudes, whether the film is compressed or stretched. The other Burgers components, vertical and along the line, are assumed to have balanced signs, so that they add no mean strain.

Consider one row of lines with lateral spacing $L$ at height $z'$. Averaged over $L$, the strain $\partial_xu_x$ is the change of displacement across one period, divided by $L$. In a film held flat by a thick substrate this average does not vary with height on either side of the row. Deep in the substrate it is zero, so it is zero everywhere below the row. Across the row it jumps by $b_e/L$, because a circuit around each line closes only up to the Burgers vector. Hence a line relaxes the material above it and, on average, none below. Adding all rows gives

$$
\varepsilon(z)=gz-b_e\int_0^z\rho(z')\,dz',\qquad \frac{d\varepsilon}{dz}=g-b_e\rho .
$$

For in-plane strains $\varepsilon_1,\varepsilon_2$ and a free surface, with Young's modulus $E$ and Poisson ratio $\nu$, the energy density is $E(\varepsilon_1^2+\varepsilon_2^2+2\nu\varepsilon_1\varepsilon_2)/[2(1-\nu^2)]$. Setting both strains to $\varepsilon$ gives

$$
\frac{E(1+\nu)}{1-\nu^2}\,\varepsilon^2=\frac{E}{1-\nu}\,\varepsilon^2= B\varepsilon^2,\qquad B=\frac{2\mu(1+\nu)}{1-\nu},
$$

where $E=2\mu(1+\nu)$ and $\mu$ is the shear modulus. With two arrays, the energy per unit film area is

$$
W[\rho]=\int_0^h\left(B\varepsilon^2+2\lambda\rho\right)dz .
$$

This is a mean-field energy: the interaction between lines enters through the laterally averaged strain.

Change the density by $\delta\rho$, of any size that keeps it non-negative. The strain changes by $\delta\varepsilon(z)=-b_e\int_0^z\delta\rho\,dz'$. Expanding the square and exchanging the order of integration in the cross term,

$$
\int_0^h 2B\varepsilon\,\delta\varepsilon\,dz=-2b_e\int_0^h\delta\rho(z')\left[\int_{z'}^hB\varepsilon\,dz\right]dz',
$$

so that, without approximation,

$$
W[\rho+\delta\rho]-W[\rho]=2\int_0^hG\,\delta\rho\,dz+\int_0^hB(\delta\varepsilon)^2dz,
$$

$$
G(z)=\lambda-b_e\int_z^hB\varepsilon\,dz' .
$$

$G$ is the net cost of one more line at height $z$: its own energy less the elastic energy it releases above itself. Suppose a profile has $G\ge0$ everywhere and $G=0$ wherever $\rho>0$. Then $G\rho=0$, and $G\,\delta\rho=G(\rho+\delta\rho)\ge0$. Both integrals in the energy difference are non-negative, so the profile is a minimum. It is the only one, because the last integral vanishes only for $\delta\varepsilon=0$, which means $\delta\rho=0$.

Take $\lambda$ constant. On an interval where $\rho>0$, $G$ is zero throughout and so is its derivative $G'=b_eB\varepsilon$. Therefore

$$
\varepsilon=0,\qquad b_e\rho=g .
$$

This cannot continue to the surface, since a line very near the surface has almost no strained material above it and cannot repay its cost. Try a film filled in this way up to $z_c=h-w$ and free of dislocations above. In the top layer $\varepsilon=g(z-z_c)$, and the condition $G(z_c)=0$ reads

$$
\lambda=Bb_eg\int_{z_c}^h(z-z_c)\,dz=\frac{Bb_eg\,w^2}{2},
\qquad
w=\sqrt{\frac{2\lambda}{Bb_eg}} .
$$

Below $z_c$ the strain is zero, so $G$ keeps the value zero. Above $z_c$,

$$
G=\lambda-\frac{Bb_eg}{2}\left[w^2-(z-z_c)^2\right]=\frac{Bb_eg}{2}(z-z_c)^2\ge0 .
$$

Both conditions hold, so this is the unique minimum for $h>w$. For $h\le w$ the film without dislocations has $G(z)=\lambda-\tfrac12Bb_eg(h^2-z^2)$. Its smallest value, at $z=0$, is not negative, and no dislocations appear. For constant $\lambda$, the length $w$ is thus also the critical thickness of the graded film.

The surface strain is $gw=\sqrt{2\lambda g/(Bb_e)}$, so it grows as the square root of the grading rate when $\lambda$ is held fixed. The force per unit width carried by the film is

$$
F=\int_{z_c}^hB\varepsilon\,dz=\frac{Bgw^2}{2}=\frac{\lambda}{b_e},
$$

which contains neither $g$ nor $h$. As the film thickens, the strained layer moves up with the surface at fixed $w$. The buried density needs no change; new lines are required at $z_c$, a depth $w$ below the surface.

The minimum energy follows from $\int_0^w(gt)^2dt=g^2w^3/3$ and the line count $g(h-w)/b_e$ per array:

$$
W_{\rm eq}=\frac{Bg^2w^3}{3}+\frac{2\lambda g}{b_e}(h-w),\qquad W_{\rm coh}=\frac{Bg^2h^3}{3},
$$

the second being the film without dislocations. For thick films the equilibrium energy grows linearly with $h$, the coherent one as $h^3$.

The cancellation survives a modulus that varies with height. Then $G'=b_eB(z)\varepsilon$, which again forces $\varepsilon=0$ where lines are present. Only the layer thickness changes, through $\lambda=b_eg\int_{z_c}^hB(z)(z-z_c)\,dz$.

A depth-dependent line energy does alter the cancellation. To find it, place the surface at $y=0$, the solid at $y<0$, and an edge dislocation with Burgers vector $b$ along $x$ at $(0,-d)$. Let $r_1$ be the distance from the line, $r_2$ the distance from its mirror point $(0,d)$, and $D=\mu b/[2\pi(1-\nu)]$. The stresses follow from

$$
\chi=-D\left[(y+d)\ln\frac{r_1}{r_2}+\frac{2dy(y-d)}{r_2^2}\right],
$$

with $\sigma_{xx}=\partial_y^2\chi$, $\sigma_{yy}=\partial_x^2\chi$ and $\sigma_{xy}=-\partial_x\partial_y\chi$. Each term is a harmonic function times a linear one, hence biharmonic, as elasticity requires. At $y=0$ we have $r_1=r_2=r$, so $\chi=0$. The two parts of $\partial_y\chi$ there are $-2Dd^2/r^2$ and $+2Dd^2/r^2$, which cancel. With $\chi$ and $\partial_y\chi$ zero along the whole surface, both tractions vanish. Integrating the strain of this field over $x$ numerically gives $-1.000000\,b$ above the line and zero below, as the averaging argument requires.

The part of $\chi$ that is regular at the line is, on $x=0$,

$$
D\left[(y+d)\ln(d-y)+\frac{2dy}{d-y}\right].
$$

Its second derivative at $y=-d$ is $D[-1/d+1/(2d)]=-D/(2d)$. This image stress pulls the line to the surface with force $bD/(2d)$ per length. Integrating over depth gives an energy $A\ln d$ plus a constant, with $A=bD/2=\mu b^2/[4\pi(1-\nu)]$.

The lines in the example below are mixed. For a vertical Burgers component the function $Dx[\ln(r_1/r_2)-2dy/r_2^2]$ satisfies the same surface conditions. Its image shear stress at the line is $-\partial_y[-\ln(d-y)-2dy/(d-y)^2]D=-D/(2d)$, so the force is the same. This function is odd in $x$ and the first is even, so neither component exerts a vertical image force on the other. A screw component has an opposite image at distance $2d$ and feels $\mu b^2/(4\pi d)$. For a line at $60^\circ$ to its Burgers vector, the edge and screw parts hold $3/4$ and $1/4$ of $b^2$, hence

$$
A=\frac{\mu b^2}{4\pi}\left[\frac{3/4}{1-\nu}+\frac14\right]=\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)},\qquad \lambda(d)=A\ln\frac{\alpha d}{b},
$$

where the number $\alpha$ absorbs the core energy and the constants of integration.

Now $d=h-z$ and $\lambda'(z)=-A/d$. Where lines are present, $G'=-A/d+Bb_e\varepsilon=0$. With the short length $a=A/(Bb_e)$,

$$
\varepsilon=\frac ad,\qquad b_e\rho=g-\frac{a}{d^2}.
$$

A small strain remains to hold each line down against its image force, and the cancellation becomes approximate. At $z_c$ the strain is continuous: a concentrated sheet of lines there would lower $\varepsilon$ below $a/w$ just above it, making $G'$ and then $G$ negative. So the top layer has $\varepsilon=a/w+g(z-z_c)$, and $G(z_c)=0$ gives

$$
A\ln\frac{\alpha w}{b}=Bb_e\left(a+\frac{gw^2}{2}\right)
\;\Rightarrow\;
w^2=\frac{2A}{Bb_eg}\left[\ln\frac{\alpha w}{b}-1\right].
$$

The density at $z_c$ is positive if $gw^2>a$, that is, if the logarithm exceeds $3/2$. Near the substrate the misfit $gz$ is too small to supply the strain $a/d$, so a second dislocation-free layer appears, up to the height $z_0$ where $gz_0(h-z_0)=a$. Below $z_0$ we have $G'<0$ and hence $G>0$, as required. Within about a core radius of the surface the logarithm makes $G$ negative. The continuum line energy has no meaning there, so the solution is the minimum among lines lying deeper than that.

The logarithm belongs to an isolated line, or to lines placed without lateral correlation. The opposite case is a regular row of spacing $p$ at depth $d\gg p$. Inserting a second edge line at lateral distance $x$, by opening a cut from the surface to depth $d$, costs $E(x)=-b\int_{-d}^0\sigma_{xx}dy=b\,\partial_y\chi(x,-d)$. With $R^2=x^2+4d^2$,

$$
E(x)=Db\left[\ln\frac{R}{|x|}+\frac{6d^2}{R^2}-\frac{16d^4}{R^4}\right].
$$

The mean-field energy already contains the smeared interaction, so order adds $\tfrac12[\sum_{n\ne0}E(np)-p^{-1}\int E\,dx]$ per line. Write $\ln(R/|x|)=\ln(R/p)-\ln(|x|/p)$. The terms containing $R$ are smooth on the scale $2d$, so for $d\gg p$ their sum over all $n$ equals their integral up to exponentially small terms. Only the missing $n=0$ term is left, $-\ln(2d/p)-\tfrac12$. For the other logarithm, cut both sum and integral at $|x|=(N+\tfrac12)p$. Stirling's formula gives

$$
-2\ln N!+2\left(N+\tfrac12\right)\left[\ln\left(N+\tfrac12\right)-1\right]\to-\ln2\pi .
$$

Since $\tfrac12Db=A$ for an edge line, the line energy becomes

$$
\lambda_{\rm row}=A\left[\ln\frac{\alpha d}{b}-\ln2\pi-\ln\frac{2d}{p}-\frac12\right]=A\left[\ln\frac{\alpha p}{b}-\ln4\pi-\frac12\right].
$$

The depth has dropped out. Direct summation gives the constant as $-3.0310$ at depths of both 2 and 6 spacings, equal to $-\ln4\pi-\tfrac12$. For edge lines of one sign, lateral order thus justifies a constant $\lambda$ at depth, at a lower value than the isolated line has. In mixed lines this holds for the misfit-relieving part only. Vertical and screw parts of random sign have no mean interaction and keep their dependence on depth.

For numbers, take a SiGe film on silicon graded at 10 % Ge per µm to $h=3000$ nm. Rough typical inputs are $\mu=50$ GPa, $\nu=0.28$, $b=0.38$ nm, a misfit of 4.2 % for pure Ge, and $\alpha=4$. For $60^\circ$ lines in a (001) film $b_e=b/2=0.19$ nm. Then $B=177.8$ GPa, $g=0.42$ % per µm $=4200$ m$^{-1}$, and $A=0.742$ nJ/m. As the constant line energy take that of an isolated line at depth $w$, solved together with $w$. This gives $\lambda=0.742\times\ln(4\times289.7/0.38)=5.95$ nJ/m and

$$
w=\sqrt{\frac{2\times5.954\times10^{-9}}{(177.8\times10^9)(0.19\times10^{-9})(4200)}}\ {\rm m}\approx290\ {\rm nm}.
$$

The surface strain is $gw=0.12$ %, and $\rho=g/b_e=2.2\times10^9$ cm$^{-2}$ per array. This counts misfit lines crossing a vertical section, not threading dislocations reaching the surface. The equilibrium energy is 0.739 J/m², against 28.2 J/m² for the coherent film.

As a test, the energy was minimised directly over non-negative densities on 300 height cells, with no profile assumed. It gave $w=289.7$ nm for films of both 1500 and 3000 nm, $b_e\rho/g=1.000000$ in the interior, and no dislocations in a film of thickness $0.9w$.

With $\lambda$ again solved together with $w$, halving the grading rate gives 419 nm and doubling it gives 200 nm. The ratios are slightly larger than $\sqrt2$ because the line energy rises with depth.

The depth-dependent line energy gives $w=270$ nm, 7 % less than the constant one. The remaining strain is 0.008 % at the base of the top layer and 0.0015 % at mid-film. The density falls short of $g/b_e$ by 7 % at the base of the top layer, and the empty layer at the substrate is 1.7 nm thick. That last figure is far below the mean line spacing $\rho^{-1/2}=213$ nm, so it has no meaning for individual lines. The spacing is also not much smaller than $w$: the profile describes lateral averages, and the edge of the top layer is defined only to about one spacing.

Lateral order also lowers the length $w$ given by the formula, and with it the mean surface strain $gw$, by a similar amount. Take a square lattice of spacing $s=\rho^{-1/2}$, so that $s^2=b_e/g$, with both arrays at the same heights. The mean strain is then a sawtooth between $\pm gs/2$, which costs $Bg^2s^3/12$ per row and unit film area. Let the surface strain be $gu$. One more row lowers $u$ to $u-s$ and releases the elastic energy $Bg^2[u^3-(u-s)^3]/3-Bg^2s^3/12=Bg^2s(u-s/2)^2$. Its lines cost $2\lambda/s$, so the row pays once $(u-s/2)^2$ exceeds $2\lambda/(Bb_eg)=w^2$. During growth $u$ therefore varies between $w-s/2$ and $w+s/2$. Its mean is $w$, so the mean surface strain is still $gw$ with the same formula for $w$, and only the change of $\lambda$ matters for it. The dislocation-free thickness is a different quantity here. The top row lies at depth $u+s/2$: a new row enters at depth $w$, and the depth grows to $w+s$ before the next one appears, with mean $w+s/2$. The row correction applies to the misfit-relieving part of the line, whose prefactor is $A_e=\mu b_e^2/[4\pi(1-\nu)]=0.27A$. If the other parts have random signs, the line energy at depth $w$ is

$$
\lambda=A\ln\frac{\alpha w}{b}-A_e\left[\ln\frac{4\pi w}{s}+\frac12\right].
$$

Held constant over depth and solved together with $w$, this gives about 272 nm, a reduction of 6 %. If the vertical and screw parts also keep their dependence on depth, their image force lowers $w$ further, to about 257 nm, which is 11 % below the value for constant $\lambda$ without order. Both figures are estimates of size, since they neglect correlation between rows. The first, multiplied by $g$, is the mean surface strain, and it is also the depth at which a new row enters. The second is only the thickness of the dislocation-free layer in the averaged profile. The strain that balances the image force at the base of this layer adds to $gw$, so the surface strain stays close to $g\times272$ nm. The 229.7 nm printed below for ordered lines applies the row correction to the whole Burgers vector and adds the sawtooth energy to the line energy, so it overstates the effect of order. For $w=272$ nm the layer above the top row is on average about 380 nm thick.

Several effects separate the model from a real film. The inputs themselves are uncertain by as much as the corrections above. The isotropic pair $\mu$, $\nu$ matches the biaxial modulus of a (001) film but underestimates the line energy. The cubic elastic constants give $A\approx0.92$ nJ/m for a $60^\circ$ line in Si and 0.87 nJ/m at 27 % Ge, and $w\approx320$ nm, about 11 % more. Taking $\alpha=1$ instead of 4 gives 261 nm, about 10 % less. Softening towards Ge, with a rough 140 GPa for pure Ge and $\lambda$ held fixed, raises $w$ to 299 nm. The line energy is itself proportional to the modulus, however, and if it softens in the same proportion the rise disappears. Bending is negligible. The film force $F=31$ N/m acts at the face of a wafer of thickness $H=0.7$ mm, giving a direct stress $F/H$ and a bending stress $3F/H$ there. The strain $4F/(BH)$ is $10^{-4}$ %.

Cooling is not negligible. With a rough expansion difference of $3.3\times10^{-6}$ K$^{-1}$ between Ge and Si, scaled to 30 % Ge, cooling from 1100 to 300 K adds 0.079 % of tensile strain at the top if no line moves. That is 65 % of the equilibrium surface strain (other choices of expansion data give between about 50 and 70 %) and opposite to its compression, so the profile derived here refers to the growth temperature.

The assumption most at risk is that lines reach equilibrium. They lengthen as threading segments glide. With $N$ threads per unit area, half serving each array, and growth rate $v_g$, relaxation keeps pace if $\tfrac12Nb_ev=gv_g$. For $N=10^6$ cm$^{-2}$ and $v_g=1$ nm/s the required speed is $v=4.4$ µm/s. Take a rough glide law of $10^4$ m/s per MPa of resolved shear stress times $\exp(-2.2\ {\rm eV}/k_BT)$, and a resolved fraction of 0.41 of the film stress. The excess strain that drives a thread is an average over its moving length. At 1100 K the required speed needs an excess of 0.007 %, or 6 % of the surface strain, so glide alone would not hold the film far from equilibrium. Nucleation of lines and blocking of threads by the crossing array are not included in this estimate and can leave a larger strain. At 850 K the same formula asks for 6.7 %, more than the full misfit $gh=1.26$ % of the film. This uses the 2.2 eV barrier of pure silicon, and the barrier is lower in the alloy. A value of 2.02 eV, interpolated to 30 % Ge with a rough 1.6 eV for pure Ge and used with the same prefactor as for silicon, reduces the figure to 0.6 %, still about five times the equilibrium surface strain. For this thread density and growth rate the film lags behind equilibrium at 850 K with either barrier, and its strain is set by dislocation motion instead. Ten times more threads would need a tenth of the excess strain, which for the lower barrier is about half the equilibrium surface strain. The size of the lag thus depends strongly on the barrier and on the thread density. With this glide law, which is linear in stress, the excess strain required at 850 K is about 530 times that at 1100 K for the lower barrier and about 920 times for the higher one.

## Numbers as computed

```
Single dislocation below a free surface
lateral relief above line: -1.000000 b
lateral relief below line: 0.000000 b
image stress times depth: -0.5000 D
ordered-row constant, depth 2 spacings: -3.0310 A
ordered-row constant, depth 6 spacings: -3.0310 A
Inputs (rough, graded SiGe on Si)
shear modulus: 50 GPa
Poisson ratio: 0.28
Burgers vector: 0.38 nm
in-plane edge part: 0.19 nm
core parameter alpha: 4
misfit of pure Ge: 4.2 %
Ge grading: 10 % per um
film thickness: 3000 nm
Results, constant line energy
biaxial modulus: 177.8 GPa
misfit gradient: 0.42 % per um
line-energy prefactor A: 0.7421 nJ/m
line energy: 5.954 nJ/m
dislocation-free layer w: 289.7 nm
w from direct minimisation: 289.7 nm
same, film of 1500 nm: 289.7 nm
lowest b_e*rho/g in core: 1.000000
highest b_e*rho/g in core: 1.000000
surface strain: 0.1217 %
misfit-line density per array: 2.211e+09 cm^-2
mean line spacing: 212.7 nm
film force per width: 31.34 N/m
energy, equilibrium: 0.7388 J/m^2
energy, direct minimisation: 0.7388 J/m^2
energy, coherent film: 28.22 J/m^2
w at 5 % Ge per um: 419.0 nm
w at 20 % Ge per um: 200.1 nm
Depth-dependent line energy
w: 269.7 nm
strain at base of top layer: 0.008147 %
strain at mid-film: 0.001465 %
density deficit at base of top layer: 7.193 %
dislocation-free layer at substrate: 1.745 nm
depth where added-line cost vanishes: 0.0955 nm
Neglected effects
w with ordered lines: 229.7 nm
w with softer Ge-rich alloy: 299.1 nm
wafer-bending strain: 0.0001007 %
thermal strain, 1100 K to 300 K: 0.0792 %
glide speed needed at 1 nm/s growth: 4.421 um/s
friction strain at 1100 K: 0.007285 %
friction strain at 850 K (formal): 6.714 %
```
